Blackbody Power Above the Band Gap of a Thermophotovoltaic Cell

PROBLEM

A thermophotovoltaic cell converts the thermal radiation of a hot emitter into electricity. Photons with energy below the band gap of the cell cannot lift an electron across the gap. Consider a black emitter at T = 1500 K facing a cell with gap E_g = 0.74 eV.

(a) Derive the power that the emitter radiates per unit area and unit photon energy.

(b) Show that the share F of the emitted power carried by photons with E > E_g depends on E_g and T through one dimensionless number.

(c) Show that F is about 16 percent, with a bound on the error of the hand calculation.

(d) Explain why the share is small, and find the emitter temperature at which it would be one half.

(e) Find how F responds to small changes of E_g and T, and judge how firm the 16 percent is.

Assumptions. The emitter has emissivity one at every photon energy and angle. Emitter and cell are separated by vacuum, 1 mm wide in the example. The gap acts as a sharp threshold. F refers to emitted power: radiation sent back by the cell is not subtracted. Since a black surface has the same angular distribution of emission at every photon energy, the fraction of its radiation that reaches the cell is the same above and below the gap and cancels in F.

HINTS

Hint for (a). Count the photon states in a cube with periodic boundaries, multiply by the mean photon number per state, and find how much of the energy in an isotropic photon gas crosses a surface per second. In equilibrium a black surface must emit what it absorbs.

Hint for (b). Measure the photon energy in units of k_B T.

Hint for (c). Write 1/(eˣ − 1) as a geometric series in e⁻ˣ and integrate term by term. Above the gap the first term nearly suffices. For the total power the lower limit is zero, and the sum of 1/n⁴ is needed; the Fourier series of x² supplies it.

Hint for (d). Locate the maximum of the spectrum per unit photon energy and compare it with the gap.

Hint for (e). The gap and the temperature enter through the lower limit of one integral.

SOLUTION

(a) The emitted spectrum

In a periodic cube of side L the allowed wavevectors are k = 2πn/L, where n has three integer components. The photon energy is E = ħc|k| = hc|n|/L. States with energy below E fill a sphere of radius EL/(hc) in the space of n, and each n carries two polarizations. For a large cube their number is

N(E) = 2 · (4π/3) · [EL/(hc)]³ = 8πL³E³/(3h³c³).

Differentiating with respect to E and dividing by L³ gives the number of states per unit volume and energy:

g(E) = 8πE²/(h³c³).

One state holding n photons has energy nE above its ground state, with Boltzmann weight yⁿ, where y = e^(−E/k_BT). From Σ yⁿ = 1/(1 − y), differentiation and multiplication by y give Σ n yⁿ = y/(1 − y)². The mean photon number is the ratio of the two sums:

⟨n⟩ = y/(1 − y) = 1/(e^(E/k_BT) − 1).

The energy density per unit photon energy is therefore

u_E = E g(E) ⟨n⟩ = [8πE³/(h³c³)] / (e^(E/k_BT) − 1).

These photons move in all directions equally. A fraction dΩ/(4π) moves within the solid angle dΩ, and a photon at angle θ to the surface normal has normal velocity c cos θ. The energy crossing unit area per second towards one side is u_E times

(c/4π) ∫₀^{2π} dφ ∫₀^{π/2} cos θ sin θ dθ = (c/4π) · 2π · (1/2) = c/4.

A black surface in equilibrium with this photon gas absorbs all of this flux. It must emit the same amount at each photon energy, since otherwise a filter passing one narrow band could drive heat between bodies of equal temperature. The emission is set by the state of the emitter, so it is unchanged when the surrounding photon gas is removed and the emitter is held at T. Hence

M_E = (c/4) u_E = [2πE³/(h³c²)] / (e^(E/k_BT) − 1).

This is Planck's law for the power per unit area and unit photon energy.

(b) One dimensionless number

Set x = E/(k_BT). Then E³ dE = (k_BT)⁴ x³ dx, and the power above the gap is

P_above = [2π(k_BT)⁴/(h³c²)] G(x_g), with x_g = E_g/(k_BT),

G(a) = ∫ₐ^∞ x³/(eˣ − 1) dx.

The total power has the same prefactor and lower limit zero. The prefactor cancels in the ratio:

F = G(x_g)/G(0).

Doubling both the gap and the temperature leaves F unchanged, although the emitted power rises sixteenfold.

(c) Evaluating the share

For x > 0,

1/(eˣ − 1) = e⁻ˣ/(1 − e⁻ˣ) = Σ e^(−nx), n = 1, 2, 3, …

All terms are positive, so sum and integral may be exchanged. Define J_m = ∫ₐ^∞ x^m e^(−nx) dx. Integration by parts gives

J_m = a^m e^(−na)/n + (m/n) J_{m−1}, with J₀ = e^(−na)/n.

Applying this three times:

J₁ = e^(−na) (a/n + 1/n²)

J₂ = e^(−na) (a²/n + 2a/n² + 2/n³)

J₃ = e^(−na) (a³/n + 3a²/n² + 6a/n³ + 6/n⁴).

With B_n denoting the last bracket, G(a) = Σ e^(−na) B_n.

For a = 0 this becomes G(0) = 6S, where S = Σ 1/n⁴. To find S, expand x² on (−π, π) as a₀/2 + Σ a_n cos nx. The constant coefficient is

a₀ = (1/π) ∫ x² dx = 2π²/3.

For the others, two integrations by parts give

∫₀^π x² cos nx dx = −(2/n) ∫₀^π x sin nx dx = −(2/n) · [−π(−1)ⁿ/n] = 2π(−1)ⁿ/n²,

so a_n = (2/π) · 2π(−1)ⁿ/n² = 4(−1)ⁿ/n². Parseval's identity equates the mean square of the function with that of its series. Multiplied by two, it reads

(1/π) ∫ x⁴ dx = a₀²/2 + Σ a_n²

2π⁴/5 = 2π⁴/9 + 16S.

Thus 16S = 8π⁴/45 and S = π⁴/90, which gives

G(0) = π⁴/15 = 6.49394.

The total power is then σT⁴ with σ = 2π⁵k_B⁴/(15h³c²), the Stefan–Boltzmann law.

Now insert the numbers. At 1500 K, k_BT = 0.12926 eV, so

x_g = 0.74/0.12926 = 5.7249.

The first bracket is

B₁ = x_g³ + 3x_g² + 6x_g + 6 = 187.63 + 98.32 + 34.35 + 6 = 326.30.

With e^(−x_g) = 0.00326369, the first term of G(x_g) is

326.303 × 0.00326369 = 1.06495,

where the bracket is taken to one more digit.

The omitted terms are positive. For n ≥ 2 each part of B_n is at most 1/n times the matching part of B₁, so B_n ≤ B₁/n ≤ B₁/2. Summing the remaining geometric series bounds the omitted part R:

0 < R ≤ (B₁/2) e^(−2x_g)/(1 − e^(−x_g)) = 0.00174.

Dividing by G(0) encloses the share:

1.06495/6.49394 < F < (1.06495 + 0.00174)/6.49394

0.1639 < F < 0.1643.

This proves the stated result: about 16 percent of the emitted power lies above the gap. The full series gives 16.419 percent, and direct numerical integration of Planck's law over wavelength gives the same value to the digits shown.

In absolute terms the emitter radiates

σT⁴ = 5.670374 × 10⁻⁸ × 1500⁴ W/m² = 28.71 W/cm².

Of this, 4.71 W/cm² lies above the gap, at wavelengths shorter than hc/E_g = 1675.5 nm, and 23.99 W/cm² lies below it.

(d) Why the share is small

The spectrum per unit photon energy is proportional to x³/(eˣ − 1). Setting its derivative to zero gives

3x²(eˣ − 1) − x³eˣ = 0.

Division by x²eˣ turns this into

x = 3(1 − e⁻ˣ),

whose positive solution is x = 2.8214. At 1500 K the maximum lies at 0.365 eV, less than half the gap. A gap beyond the maximum does not by itself make the share small, since 64.6 percent of the power is emitted above 0.365 eV. But 48.2 percent lies between the maximum and the gap, where the cell cannot use it, and only 16.4 percent remains above the gap.

Two limits show how F behaves. For a small gap, x³/(eˣ − 1) ≈ x² below the gap, so

1 − F ≈ (15/π⁴) ∫₀^{x_g} x² dx = 5x_g³/π⁴,

and nearly all the power is above the gap. For a large gap, the highest power of x_g in B₁ dominates, and

F ≈ (15/π⁴) x_g³ e^(−x_g).

The example is not yet deep in this second limit. The cubic part supplies 187.63 of the 326.30 in B₁, so this formula would give about 9.4 percent. The full bracket is needed.

Since F falls steadily as x_g grows, F = 1/2 has one solution, found numerically at x_g = 3.5030. For the same gap this requires

T = 1500 K × 5.7249/3.5030 = 2451 K.

(e) How firm is the 16 percent?

The derivative of an integral with respect to its lower limit is minus the integrand there:

dF/dx_g = −(15/π⁴) x_g³/(e^(x_g) − 1).

With ∂x_g/∂E_g = 1/(k_BT) and ∂x_g/∂T = −x_g/T, this gives

∂F/∂E_g = −(15/π⁴) x_g³/[(e^(x_g) − 1) k_BT] = −0.073 percentage points per meV

∂F/∂T = +(15/π⁴) x_g⁴/[(e^(x_g) − 1) T] = +0.036 percentage points per K.

The gap of 0.74 eV is a rough typical value for an InGaAs cell lattice-matched to InP near room temperature. If the cell runs 50 K hotter and its gap shrinks by roughly 0.4 meV/K, the gap becomes 0.72 eV and F rises to 17.9 percent with the emitter held at 1500 K. With the gap held at 0.74 eV, an emitter at 1450 K gives 14.6 percent and one at 1550 K gives 18.2 percent. Each uncertainty of this size, taken alone, moves the result by between one and two percentage points. Together they add: a gap of 0.72 eV with an emitter at 1550 K gives 19.8 percent. The later digits of 16.419 therefore belong to the stated inputs and not to a device.

Thermal radiation returned by a black cell with no voltage across it matters much less. At 300 K, exchanging radiation with the emitter through the same geometry, such a cell sends back (300/1500)⁴ = 0.16 percent of the emitted power. Nearly all of that is below the gap, so the above-gap share of the net power is slightly larger, 16.45 percent. This estimate does not cover a working cell. Its forward voltage increases the light it emits above the gap, which lowers the net share, while reflection of sub-gap photons back to the emitter raises it. Either effect can be much larger than the one estimated here, the emitted light only in a cell whose recombination is largely radiative.

The calculation also needs the emitter to be many thermal lengths from the cell. Here ħc/(k_BT) = 1527 nm, about 0.0015 of the 1 mm spacing. If the spacing were comparable with this length or smaller, evanescent fields could carry additional power between the surfaces, and M_E would no longer describe the exchange.

A real emitter need not be black. Variation 2 works out the share for one pair of model emissivities.

VARIATION 1: FROM ABSORBED PHOTONS TO USABLE ENERGY

Question. Suppose every above-gap photon is absorbed and delivers the energy E_g, while its excess energy becomes heat. What share of the emitted power is delivered?

Solution. The number of above-gap photons emitted per unit area and time is

Φ = ∫ (M_E/E) dE = [2π(k_BT)³/(h³c²)] ∫ x²/(eˣ − 1) dx,

with both integrals starting at the gap. Multiplying by E_g = x_g k_BT and dividing by the total power gives the delivered share

D = (15/π⁴) x_g Σ e^(−nx_g) (x_g²/n + 2x_g/n² + 2/n³),

where J₂ from part (c) has been used. For the example D = 13.3 percent.

The same number follows from the photon flux, Φ = 3.225 × 10¹⁹ per cm² and second. One electron per photon would give a current density of 5.166 A/cm². At 0.74 eV per electron the delivered power is

5.166 × 0.74 = 3.82 W/cm²,

which is 13.3 percent of 28.71 W/cm². The mean energy of the above-gap photons is 4.713/5.166 = 0.912 eV, so on average 0.17 eV per photon becomes heat. This accounts for the 3.1 percentage points between F and D.

D is not a predicted cell efficiency. It assumes that all the emitted above-gap photons reach the cell, and it leaves out reflection, recombination and resistance, as well as the fact that a working cell delivers less than E_g per electron. Its denominator is also the emitted power. If a mirror returns sub-gap photons to the emitter and they are reabsorbed there, the heat that must be supplied is smaller than the emitted power, and an efficiency based on supplied heat can exceed D.

VARIATION 2: A SELECTIVE EMITTER

Question. Replace the black surface by one with emissivity ε_a = 0.9 above the gap and ε_b = 0.2 below it, the same at all angles. The temperature is held at 1500 K. What share of the emitted power is now above the gap?

Solution. Each part of the blackbody power is multiplied by its emissivity:

F_s = ε_a F/[ε_a F + ε_b (1 − F)].

The numbers give

F_s = 0.9 × 0.16419/(0.9 × 0.16419 + 0.2 × 0.83581) = 0.14777/0.31493 = 0.469.

The share rises from 16 to 47 percent. The above-gap power itself does not rise: it falls from 4.71 to 0.9 × 4.713 = 4.24 W/cm². The gain comes from the power below the gap, which falls from 23.99 to 0.2 × 23.993 = 4.80 W/cm².

If ε_a = ε_b, the emissivity cancels and F_s = F. A grey surface therefore emits less power than a black one but has the same above-gap share. An equal division of the power requires ε_a F = ε_b (1 − F), or

ε_b/ε_a = F/(1 − F) = 0.16419/0.83581 = 0.196.

For ε_a = 0.9 this means ε_b = 0.177. At this temperature and gap, the sub-gap emissivity must be less than about one fifth of the above-gap emissivity before most of the emitted power lies above the gap.

The two emissivities are round model values. A real surface has an emissivity that varies with photon energy, angle and temperature. To find the share of its emitted power, the emissivity at each photon energy is first averaged over the solid angle of the hemisphere with weight cos θ. M_E is then multiplied by this average and integrated. If the angular dependence differs above and below the gap, the share of the power reaching the cell can differ from the emitted share.

Numbers as computed

```
Emitter temperature: 1500 K
Band gap: 0.74 eV
Thermal energy k_B T: 0.12926 eV
Reduced gap x_g: 5.7249 (dimensionless)
Threshold wavelength: 1675.5 nm
x_g^3: 187.630 (dimensionless)
3 x_g^2: 98.323 (dimensionless)
6 x_g: 34.349 (dimensionless)
B1, sum including 6: 326.303 (dimensionless)
exp(-x_g): 3.263694e-03 (dimensionless)
First-term integral: 1.06495 (dimensionless)
Bound on omitted integral: 0.00174 (dimensionless)
Full integral pi^4/15: 6.49394 (dimensionless)
Lower bound on share: 16.399 %
Upper bound on share: 16.426 %
Share above gap, series: 16.419 %
Share above gap, quadrature: 16.419 %
Share below gap: 83.581 %
Stefan-Boltzmann constant: 5.670374e-08 W/(m^2 K^4)
Total emitted power: 28.706 W/cm^2
Power above gap: 4.713 W/cm^2
Power below gap: 23.993 W/cm^2
Reduced peak energy: 2.8214 (dimensionless)
Peak energy, per unit energy: 0.3647 eV
Reduced gap for half share: 3.5030 (dimensionless)
Temperature for half share: 2451 K
Above-gap photon flux: 3.2246e+19 1/(cm^2 s)
One-electron-per-photon current: 5.166 A/cm^2
Mean above-gap photon energy: 0.9123 eV
Share if each photon gives E_g: 13.318 %
Slope with gap: -0.0732 % points/meV
Slope with temperature: 0.0361 % points/K
Cell heating assumed: 50 K
Rough gap decrease rate: 0.4 meV/K
Gap of heated cell: 0.720 eV
Share with heated-cell gap: 17.938 %
Share at 1450 K: 14.638 %
Share at 1550 K: 18.245 %
Cell temperature for return: 300 K
Returned / emitted power: 0.160 %
Above-gap share of net power: 16.446 %
Thermal length hbar c/(k_B T): 1527 nm
Assumed spacing: 1.0 mm
Thermal length / spacing: 1.527e-03 (dimensionless)
Selective emissivity above gap: 0.9 (dimensionless)
Selective emissivity below gap: 0.2 (dimensionless)
Selective-emitter share: 46.92 %
```
